# Carbon monoxide on silicon carbide: the temperature limit for silica and carbon

## Problem

When silicon carbide is oxidized to grow a silica film, carbon monoxide forms at the buried interface and must escape through the oxide. If it does not escape, it can itself act as an oxidant: its oxygen goes into silica and its carbon stays behind as a solid.

Consider pure CO gas, held at 1 bar, in contact with silicon carbide.

1. Below what temperature does thermodynamics allow CO to convert SiC into silica and solid carbon, if the reaction enthalpy and entropy keep their room-temperature values?
2. How does the limit change at 0.01 bar, and what is the least CO pressure that allows the conversion in a furnace at 1500 K?
3. How far can the answer be trusted?

The solids are cubic SiC, quartz and graphite, each a pure separate phase. "Room temperature" means $T_0=298.15$ K, and the standard pressure is $p_0=1$ bar. The data below are rough values.

| Substance | Formation enthalpy, kJ/mol | Entropy, J/(K mol) |
|---|---:|---:|
| SiC | −73 | 17 |
| SiO₂ | −910 | 41 |
| C | 0 | 5.7 |
| CO | −110 | to be calculated |

For CO, take a bond length of 1.1 Å, a vibrational wavenumber of 2200 cm⁻¹, and atomic masses of 12 and 16 u.

## A first estimate by scaling

Start with the balance. Let $a$ SiC and $b$ CO become $c$ SiO₂ and $d$ C. Silicon requires $a=c$, oxygen requires $b=2c$, and carbon requires $a+b=d$. With $a=1$,

$$
\mathrm{SiC(s)+2\,CO(g)\longrightarrow SiO_2(s)+3\,C(s)}.
$$

All reaction quantities below are per mole of SiC converted. Enthalpy is a state function, so the reaction may be imagined to pass through the elements: the reactants are taken apart and the products are built. The reaction enthalpy is therefore the formation enthalpy of the products minus that of the reactants:

$$
\Delta H=(-910)+3(0)-(-73)-2(-110)=-617\ \text{kJ/mol}.
$$

The reaction releases heat. At temperature $T$ and constant pressure, that heat raises the entropy of the surroundings by $|\Delta H|/T$. Against this stands the entropy lost when two moles of gas disappear into solids. The gain in the surroundings shrinks as $1/T$, so it wins at low temperature and loses at high temperature. The limit scales as

$$
T_{\rm est}\sim\frac{|\Delta H|}{2S_{\rm gas}} .
$$

For a quick value of $S_{\rm gas}$, keep only the translation of the molecules and ignore the entropy of the solids. A molecule of mass $m$ has the thermal wavelength $\lambda=h/\sqrt{2\pi mkT}$, where $h$ and $k$ are the Planck and Boltzmann constants. The translational entropy per mole is $R$ times the logarithm of the number of cells $\lambda^3$ available per molecule, plus a constant $\tfrac52R$ derived below.

For CO at $T_0$ and 1 bar, $\lambda\approx1.91\times10^{-11}$ m and the volume per molecule is $kT_0/p_0\approx4.12\times10^{-26}$ m³. There are thus about $5.9\times10^6$ cells per molecule, whose logarithm is 15.6, and

$$
S_{\rm trans}\approx8.314\,(15.6+2.5)\approx150\ \text{J/(K mol)}.
$$

The first estimate is

$$
T_{\rm est}\approx\frac{617\,000}{2\times150.4}\ \text{K}\approx2050\ \text{K}.
$$

## Exact solution for constant reaction values

### The condition for conversion

At fixed temperature and pressure, the entropy of system plus surroundings rises when the Gibbs energy $G=H-TS$ of the system falls. If the reaction advances by $d\xi$ moles, then $dG=\Delta G\,d\xi$, with

$$
\Delta G=\mu_{\rm SiO_2}+3\mu_{\rm C}-\mu_{\rm SiC}-2\mu_{\rm CO}.
$$

Here $\mu$ is the Gibbs energy per mole of a substance. For a pure solid it does not depend on the amount present, and its small change with pressure is neglected. For an ideal gas at constant temperature, $d\mu=V_{\rm m}\,dp$, with molar volume $V_{\rm m}=RT/p$. Integration from $p_0$ to $p$ gives

$$
\mu_{\rm CO}(T,p)=\mu^\circ_{\rm CO}(T)+RT\ln\frac{p}{p_0}.
$$

CO is a reactant with coefficient 2, so the logarithm enters $\Delta G$ with the factor $-2$:

$$
\Delta G=\Delta H-T\Delta S-2RT\ln\frac{p}{p_0}.
$$

Conversion is allowed when $\Delta G<0$. At 1 bar the logarithm vanishes, leaving $\Delta H<T\Delta S$. If $\Delta S$ is negative, division by it reverses the inequality:

$$
T<T^*=\frac{\Delta H}{\Delta S}.
$$

The sign of $\Delta S$ thus decides that the answer is an upper limit on temperature rather than a lower one. A positive $T^*$ also requires $\Delta H<0$, which holds here.

### The entropy of CO

For $N$ identical, independent molecules with single-molecule partition function $q$, the total partition function is $q^N/N!$. Stirling's formula, $\ln N!\approx N\ln N-N$, gives the Helmholtz energy

$$
F=-NkT\left[\ln\frac qN+1\right].
$$

The entropy is $S=-(\partial F/\partial T)_V$. The product rule gives two terms:

$$
S=Nk\left[\ln\frac qN+1+T\frac{\partial\ln q}{\partial T}\right].
$$

Now $q$ is a product of translational, rotational and vibrational factors, so their logarithms add. CO has a single electronic ground state, and excited electronic states are neglected.

**Translation.** The integral of $e^{-P^2/2mkT}/h^3$ over positions and momenta $P$ is

$$
q_{\rm trans}=V\frac{(2\pi mkT)^{3/2}}{h^3}=\frac{V}{\lambda^3}.
$$

It varies as $T^{3/2}$, so the derivative term contributes $\tfrac32$. Together with the 1 from Stirling's formula this makes $\tfrac52$. With $V/N=kT/p_0$,

$$
S_{\rm trans}=R\left[\ln\frac{kT}{p_0\lambda^3}+\frac52\right]=150.4\ \text{J/(K mol)}.
$$

**Rotation.** The levels of a rigid rotor are $J(J+1)k\theta_r$, with degeneracy $2J+1$. The rotational temperature is $\theta_r=h^2/(8\pi^2Ik)$, where $I$ is the reduced mass times the squared bond length. For the given data $\theta_r=2.92$ K. This is small compared with $T_0$, so the level sum may be replaced by an integral. With $y=J(J+1)$ and $dy=(2J+1)dJ$,

$$
q_{\rm rot}\approx\int_0^\infty e^{-y\theta_r/T}\,dy=\frac{T}{\theta_r}.
$$

The two atoms differ, so no division by a symmetry number is needed. The derivative term is 1, and

$$
S_{\rm rot}=R\left[\ln\frac{298.15}{2.92}+1\right]=46.8\ \text{J/(K mol)}.
$$

**Vibration.** Measured from the lowest level, the energies are $vk\theta_v$ with $v=0,1,2,\ldots$ and $\theta_v=3165$ K. The geometric sum is $q_{\rm vib}=1/(1-e^{-x})$, where $x=\theta_v/T$. Since $T\,dx/dT=-x$, the derivative term is $x/(e^x-1)$, so

$$
S_{\rm vib}=R\left[\frac{x}{e^x-1}-\ln(1-e^{-x})\right]=0.0024\ \text{J/(K mol)}.
$$

The vibration is almost frozen at room temperature. The total is $S_{\rm CO}=197.2$ J/(K mol). As a test, the rotational and vibrational levels were summed explicitly, the momentum integral was done numerically, and $F$ was differentiated by finite differences. The resulting entropy agreed with the closed form to within 0.01 J/(K mol).

### The limiting temperature

Products minus reactants gives

$$
\Delta S=41+3(5.7)-17-2(197.2)=41.1-394.4=-353.3\ \text{J/(K mol)}.
$$

The solids alone contribute $+41.1$, because more solid is formed than consumed. The lost gas contributes $-394.4$ and fixes the sign. Hence

$$
T^*=\frac{-617\,000}{-353.3}\ \text{K}\approx1747\ \text{K},
$$

where the last digit follows from unrounded entropies. This is 1473 °C.

Below this temperature, CO maintained at 1 bar can convert SiC into silica and graphite. If the gas supply keeps the pressure fixed, $\Delta G$ does not change as the reaction advances, so the drive persists while SiC remains. At $T^*$ all four substances can coexist. Above it, with CO still at 1 bar, the reverse reaction is favoured: silica and carbon can form SiC and CO.

### Other pressures and the furnace

Setting $\Delta G=0$ at a general pressure gives $\Delta H=T[\Delta S+2R\ln(p/p_0)]$, or

$$
T^*(p)=\frac{\Delta H}{\Delta S+2R\ln(p/p_0)}.
$$

At 0.01 bar the logarithm is $-4.605$, and $2R\ln(p/p_0)=-76.6$ J/(K mol). Thus

$$
T^*(0.01\ \text{bar})=\frac{617\,000}{353.3+76.6}\ \text{K}\approx1435\ \text{K}.
$$

Dilute gas has more entropy to lose, so its conversion stops at a lower temperature. This hundredfold fall in pressure, from 1 bar, lowers the limit by about 310 K.

Solving the same condition for pressure gives the least value that permits conversion:

$$
p_{\rm eq}=p_0\exp\left[\frac{\Delta H-T\Delta S}{2RT}\right].
$$

At 1500 K, $\Delta H-T\Delta S=-87.1$ kJ/mol, while $2RT=24.9$ kJ/mol. The exponent is $-3.49$, and $p_{\rm eq}=0.030$ bar. CO at 1 bar is well above this threshold.

A closed rigid vessel provides a second view of the threshold. Its volume and temperature are fixed, so its Helmholtz energy is minimized. Neglect the volume of the solids and let $n=n_0-2\xi$ be the moles of CO. The gas contributes

$$
F_{\rm gas}=n\left[\mu^\circ_{\rm CO}+RT\ln\frac{nRT}{Vp_0}\right]-nRT.
$$

Differentiating the logarithm produces $+RT$, which cancels the $-RT$ from the last term. Therefore $\partial F_{\rm gas}/\partial n=\mu_{\rm CO}$. Since $dn/d\xi=-2$, the whole vessel obeys

$$
\frac{dF}{d\xi}=\Delta G,\qquad \frac{d^2F}{d\xi^2}=\frac{4RT}{n}>0.
$$

The point $\Delta G=0$ is thus a minimum. Here the pressure falls as CO is consumed, and the reaction stops at $p_{\rm eq}$ if enough SiC is present. Numerical minimization, starting from 3 mol of CO at 3 bar, gave 0.0304 bar at 1500 K and 1.0000 bar at $T^*$, in agreement with the formula.

## Comparison of the two

The first estimate, 2050 K, lies 17% above the solution for constant reaction values. Its two omissions act in opposite directions:

- Adding rotation raises the lost gas entropy from 300.8 to 394.4 J/(K mol). With the solids still ignored, the limit falls to $617\,000/394.4\approx1560$ K.
- Adding the solids reduces the net loss to 353.3 J/(K mol) and raises the limit to 1747 K.

The scaling argument gets the direction and size right because lost gas dominates the entropy change. Its error would have been smaller with the full gas entropy: 1560 K is about 10% too low.

## How far the answer can be trusted

### Changing enthalpy and entropy

The assumption of constant reaction values can be checked. With $\Delta C_p$ the heat capacity of products minus reactants, $d\Delta H/dT=\Delta C_p$ and $d\Delta S/dT=\Delta C_p/T$. Integrating both from $T_0$ and combining them gives, at 1 bar,

$$
\Delta G(T)=\Delta H_0-T\Delta S_0+\int_{T_0}^{T}\Delta C_p(T')\left(1-\frac{T}{T'}\right)dT'.
$$

The subscript 0 marks room-temperature values. The bracket is negative for $T'<T$, so a positive $\Delta C_p$ lowers $\Delta G$ and extends the range of conversion.

For the solids, use an Einstein model: three oscillators per atom, all with one characteristic temperature $\theta$. Each mole of oscillators has thermal energy $R\theta/(e^{\theta/T}-1)$, whose temperature derivative is its heat capacity. Rough room-temperature heat capacities of 27, 45 and 8.5 J/(K mol) for SiC, SiO₂ and C fix $\theta$ at 834, 755 and 1128 K. The difference between heat capacities at constant pressure and constant volume is neglected at high temperature. CO has $\tfrac72R$ from translation, rotation and expansion work, plus its vibration.

At room temperature, $\Delta C_p=-14.7$ J/(K mol), because the stiff solids are far from their classical heat capacities. At 1500 K it is $+26.2$ J/(K mol). In this model the crossing moves to 1810 K, an increase of 63 K. There $\Delta H=-584.6$ kJ/mol and $\Delta S=-323.0$ J/(K mol). Their magnitudes have fallen by about 5% and 9%, so much of the change cancels in the ratio. The threshold pressure at 1500 K is more sensitive, because it depends exponentially on $\Delta G$: it falls from 0.030 to 0.018 bar. The size of these shifts depends on the heat-capacity model. The Einstein form gives SiC about 49 J/(K mol) at 1500 K, against about 52 in tabulated fits. Debye solids fitted to the same room-temperature values give 1803 K and 0.019 bar. Tabulated heat capacities, with the α–β transition of quartz included, give 1780 to 1790 K and 0.021 to 0.023 bar, depending on the fits used. The upward shift is therefore about 35 to 65 K. The same correction moves the limit at 0.01 bar from 1435 K to between 1450 and 1465 K.

### Input data and solid phases

Each formation enthalpy of a compound, each solid entropy and the bond length was varied by half a unit in its second significant figure. This means 5 kJ/mol for the enthalpies of SiO₂ and CO, 0.5 kJ/mol for that of SiC, 0.5 J/(K mol) for the entropies of SiC and SiO₂, 0.05 J/(K mol) for that of carbon, and 0.05 Å for the bond. Over all combinations of these extremes, the constant-value limit ranges from 1690 to 1804 K. The same extremes move the limit at 0.01 bar between 1391 and 1481 K and the threshold at 1500 K between 0.014 and 0.066 bar, so rounding alone makes the value 0.030 bar uncertain by about a factor of two. These ranges cover rounding of those inputs, not errors of the model or of the data. Compilations differ by several kJ/mol on the formation enthalpy of SiC; a value of −65 kJ/mol would raise the limit by about 20 K and lower the threshold to 0.022 bar. The heat-capacity correction moves the estimate to the upper end of the temperature range or slightly beyond it. Rounding and heat capacities together give about 1720 to 1875 K at 1 bar, 1400 to 1515 K at 0.01 bar, and 0.008 to 0.05 bar at 1500 K. A sensible reading is therefore "about 1750 K for constant reaction values, nearer 1800 K with heat capacities, uncertain by roughly 80 K either way from rounding and the heat-capacity model alone".

At fixed reaction entropy, each kJ/mol added to $\Delta H$ lowers $T^*$ by 2.83 K. A silica polymorph less stable in enthalpy by an assumed 3 kJ/mol lowers it by 8 K if its entropy equals that of quartz; an extra entropy of 1.7 J/(K mol) cancels this fall. Quartz is not the stable crystalline form near 1750 K, and a form that is more stable there has a lower Gibbs energy, so it raises the limit instead. Carbon less stable than graphite by an assumed 10 kJ per mole of carbon has a larger effect, because three moles form: the limit falls by 85 K. Any extra entropy of the disordered solid would offset part of this fall, since it makes $\Delta S$ less negative.

Gas imperfection is negligible here. An assumed covolume of 30 cm³/mol changes the Gibbs energy of two moles by 6 J/mol at 1 bar, equivalent to about 0.02 K.

### Competing gases

Silicon can also leave as SiO vapour:

$$
\mathrm{SiC+CO\longrightarrow SiO(g)+2\,C}.
$$

With a rough SiO formation enthalpy of −100 kJ/mol and a calculated entropy of 211.4 J/(K mol), this reaction has $\Delta H=83$ kJ/mol and $\Delta S=8.7$ J/(K mol). One mole of gas replaces another, so the entropy change is small. Setting its $\Delta G$ to zero gives

$$
\frac{p_{\rm SiO}}{p_{\rm CO}}=\exp\left[-\frac{\Delta H-T\Delta S}{RT}\right]\approx0.009
$$

at 1747 K. This uses room-temperature reaction values. Rounding of the enthalpies spans 0.005 to 0.019, heat capacities lower the central value to 0.005 to 0.006, and the two together give about 0.003 to 0.013. Over SiC and carbon, SiO is thus a minor gas at equilibrium, but a flowing gas could keep carrying it away. Over SiC and silica without carbon, the reaction $\mathrm{SiC+2\,SiO_2\to3\,SiO+CO}$ fixes $p_{\rm SiO}^3\,p_{\rm CO}$, so SiO grows as CO falls below $p_{\rm eq}$: at 1500 K, with constant reaction values, the ratio is 0.004 at $p_{\rm eq}$, 0.08 at a tenth of it, and above 1 below about $5\times10^{-4}$ bar.

At low temperature CO has another route, $\mathrm{2\,CO\to C+CO_2}$. With rough CO₂ values of −390 kJ/mol and 210 J/(K mol), $\Delta H=-170$ kJ/mol and $\Delta S=-178.7$ J/(K mol). For both gases at 1 bar, the crossing is at 951 K; rounding of the two enthalpies alone can move it by up to about 85 K. Below it, CO at 1 bar is metastable with respect to carbon and CO₂ at 1 bar. This does not protect the carbide: at 951 K, the reaction $\mathrm{SiC+CO_2\to SiO_2+2\,C}$ has $\Delta G=-281$ kJ/mol. The conversion of SiC remains allowed. A gas at 1 bar in equilibrium with carbon alone would hold about 38% CO₂ at 951 K, whereas excess SiC would consume both gases and leave almost pure CO at about $2\times10^{-8}$ bar, a value that rounding of the inputs leaves uncertain by a factor of three.

### The real interface

A temperature of 1500 K is a rough but representative value for thermal oxidation of SiC. A full bar of CO at the interface is a reference condition chosen for this problem, not a prediction for a furnace. The local CO pressure depends on how fast CO forms and escapes, which this calculation does not determine. For CO dissolved in the oxide, "pressure" means that of the gas with which it would be in equilibrium.

A real grown oxide is amorphous, and carbon left at an interface need not be graphite. With the assumed 10 kJ/mol penalty for carbon, $\Delta G$ rises by 30 kJ/mol at fixed entropy. The threshold at 1500 K is then multiplied by $\exp(30/24.9)\approx3.3$, from 0.030 to about 0.10 bar. Amorphous silica matters less if its extra entropy offsets its extra enthalpy: an assumed 7 to 9 kJ/mol and 5 to 7 J/(K mol) above quartz keep the limit between about 1745 and 1760 K and the threshold between 0.026 and 0.032 bar. The solids were also taken as unstressed. With densities of 2.65, 2.26 and 3.21 g/cm³ for quartz, graphite and SiC, they gain about 26 cm³ per mole of reaction, so a pressure acting on them adds 26 kJ/mol per GPa to $\Delta G$ at fixed $\mu_{\rm CO}$. A pressure of 0.1 GPa lowers the limit by 7 K; 1 GPa lowers it by about 75 K and multiplies the threshold at 1500 K by about 2.9. Oxygen reaching the interface, which the model excludes by admitting only CO, can burn carbon to CO, but it can also leave carbon directly through $\mathrm{SiC+O_2\to SiO_2+C}$. Per mole of O₂ the two have the same driving force when the CO pressure equals $p_{\rm eq}$; burning is the more favoured below it, deposition above it. This ranking does not decide whether carbon survives. With an O₂ entropy of 205 J/(K mol), carbon at 1500 K is stable against burning only below about $10^{-20}$ bar of O₂ when CO is at $p_{\rm eq}$, and below about $10^{-17}$ bar when CO is at 1 bar. Where more oxygen is present both reactions are driven, and their rates decide.

The limit says where conversion is allowed, not how fast it proceeds. A temperature below $T^*$ does not ensure that carbon will appear. Under the model's assumptions, keeping the local CO pressure below $p_{\rm eq}$ removes the drive for this particular reaction: in equilibrium with both SiC and silica, the carbon activity is $(p/p_{\rm eq})^{2/3}<1$, so graphite is unstable there. This holds while SiC and silica remain the stable pair; at 1500 K, with an entropy of 18.8 J/(K mol) for silicon, free silicon becomes stable below about $2\times10^{-5}$ bar of CO. Where silica is absent and SiO can escape, the SiO route can still leave some carbon below $p_{\rm eq}$. The numerical output below lists the main inputs and results.

## Computed values

```
Rough inputs
SiC: formation enthalpy -73 kJ/mol
CO: formation enthalpy -110 kJ/mol
SiO2: formation enthalpy -910 kJ/mol
C: formation enthalpy 0 kJ/mol
SiC: entropy 17.0, heat capacity 27.0 J/(K mol)
SiO2: entropy 41.0, heat capacity 45.0 J/(K mol)
C: entropy 5.7, heat capacity 8.5 J/(K mol)
CO: bond 1.1 angstrom, wavenumber 2200 1/cm
CO rotational temperature: 2.92 K
CO vibrational temperature: 3165 K
CO translational entropy: 150.4 J/(K mol)
CO rotational entropy: 46.8 J/(K mol)
CO vibrational entropy: 0.0024 J/(K mol)
CO total entropy: 197.2 J/(K mol)
Main result, constant reaction values
reaction enthalpy: -617.0 kJ/mol
reaction entropy: -353.3 J/(K mol)
crossing at 1 bar: 1747 K = 1473 deg C
crossing at 0.01 bar: 1435 K
furnace temperature: 1500 K
dG at furnace, 1 bar: -87.1 kJ/mol
least CO pressure at furnace: 0.0304 bar
same from vessel minimum: 0.0304 bar
vessel CO pressure at crossing: 1.0000 bar
Heat-capacity correction
SiC: Einstein temperature 834 K
SiO2: Einstein temperature 755 K
C: Einstein temperature 1128 K
reaction heat capacity at 298.15 K: -14.7 J/(K mol)
reaction heat capacity at 1500 K: 26.2 J/(K mol)
corrected crossing at 1 bar: 1810 K
shift of crossing: +63 K
reaction enthalpy there: -584.6 kJ/mol
reaction entropy there: -323.0 J/(K mol)
corrected least CO pressure at furnace: 0.0176 bar
Other effects
input rounding, crossing range: 1690 to 1804 K
crossing shift per kJ/mol of enthalpy: 2.83 K
silica polymorph, 3 kJ/mol: -8 K
disordered carbon, 10 kJ/mol C: -85 K
gas covolume 30 cm3/mol: 6 J/mol, 0.017 K
SiO(g): enthalpy -100 kJ/mol, entropy 211.4 J/(K mol)
SiO bond 1.5 angstrom, wavenumber 1200 1/cm
SiC + CO -> SiO + 2 C: dH 83 kJ/mol, dS 8.7 J/(K mol)
SiO/CO pressure ratio at crossing: 0.0093
CO2: enthalpy -390 kJ/mol, entropy 210 J/(K mol)
2 CO -> C + CO2: dH -170 kJ/mol, dS -178.7 J/(K mol)
its crossing, both gases at 1 bar: 951 K
SiC + CO2 -> SiO2 + 2 C, dG there: -281 kJ/mol
```
